# Tetragonal distortion of barium titanate from its polarization: a numerical check

```python
"""
Result under test: a stress-free tetragonal ferroelectric with a cubic parent has
    c/a - 1 = (Q11 - Q12) P^2      (first order in strain).
P: polarization along z (C/m^2); Q11, Q12: electrostriction (m^4/C^2);
e1, e2, e3: strains from the cubic parent; c11, c12: stiffness (GPa);
q11, q12: strain-polarization coupling in the energy (GPa m^4/C^2);
chi: stress-free susceptibility along P; d33: piezoelectric coefficient.
Energies are in GJ/m^3 (= GPa), fields inside the model in GV/m.
"""
from itertools import permutations, product
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import minimize_scalar

# Given data
P_s = 0.26
Q_diff = 0.153
# Rough typical values for BaTiO3
Q11 = 0.11
Q12 = Q11 - Q_diff
c11, c12 = 180.0, 90.0
chi = 170.0
a0_nm = 0.400
P_hot = 0.18
field_kV_cm = 10.0
stress_MPa = -10.0

# --- Cubic symmetry: average random tensors over all 48 operations
rng = np.random.default_rng(4)
raw4 = rng.normal(size=(3, 3, 3, 3))
raw4 = raw4 + raw4.transpose(1, 0, 2, 3)
raw4 = raw4 + raw4.transpose(0, 1, 3, 2)
raw3 = rng.normal(size=(3, 3, 3))
raw3 = raw3 + raw3.transpose(1, 0, 2)
avg4, avg3, count = np.zeros((3,) * 4), np.zeros((3,) * 3), 0
for perm in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(perm)]
        avg4 += np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, raw4)
        avg3 += np.einsum('ai,bj,ck,ijk->abc', R, R, R, raw3)
        count += 1
avg4, avg3 = avg4 / count, avg3 / count
assert count == 48
assert np.max(np.abs(avg3)) < 1e-12          # no strain linear in P
strain_z = avg4[:, :, 2, 2]                  # strain for unit P along z
assert np.max(np.abs(strain_z - np.diag(np.diag(strain_z)))) < 1e-12
assert abs(strain_z[0, 0] - strain_z[1, 1]) < 1e-12
assert abs(strain_z[2, 2] - strain_z[0, 0]) > 1e-3
strain_x = avg4[:, :, 0, 0]                  # P turned by 90 degrees
assert abs(strain_x[0, 0] - strain_z[2, 2]) < 1e-12
assert abs(strain_x[2, 2] - strain_z[0, 0]) < 1e-12

# --- Energy in strain and polarization
q11 = c11 * Q11 + 2 * c12 * Q12
q12 = c11 * Q12 + c12 * (Q11 + Q12)
eps_chi = epsilon_0 * chi                    # C/(V m)
well = 1 / (8 * P_s**2 * eps_chi * 1e9)      # sets the curvature at P_s
quartic = 0.5 * (q11 * Q11 + 2 * q12 * Q12)  # offsets strain relaxation
e1, e2, e3, P, E, sig = sp.symbols('e1 e2 e3 P E sigma', real=True)
energy = (well * (P**2 - P_s**2)**2 + quartic * P**4
          + c11 * (e1**2 + e2**2 + e3**2) / 2
          + c12 * (e1 * e2 + e2 * e3 + e3 * e1)
          - q11 * e3 * P**2 - q12 * (e1 + e2) * P**2
          - E * P - sig * e3)
unknowns = (e1, e2, e3, P)
arguments = unknowns + (E, sig)
gradient_f = sp.lambdify(arguments, [sp.diff(energy, v) for v in unknowns])
hessian_f = sp.lambdify(arguments, sp.hessian(energy, unknowns).tolist())
energy_f = sp.lambdify(arguments, energy)


def equilibrium(field=0.0, stress=0.0, direction=1):
    """Minimum of the energy, starting from the unstrained cell."""
    state = np.array([0.0, 0.0, 0.0, 0.25 * direction])
    for _ in range(60):
        g = np.array(gradient_f(*state, field, stress), dtype=float)
        h = np.array(hessian_f(*state, field, stress), dtype=float)
        step = np.linalg.solve(h, g)
        state = state - step
        if np.max(np.abs(step)) < 1e-14:
            break
    g = np.array(gradient_f(*state, field, stress), dtype=float)
    h = np.array(hessian_f(*state, field, stress), dtype=float)
    assert np.max(np.abs(g)) < 1e-11
    assert np.min(np.linalg.eigvalsh(h)) > 0
    assert state[3] * direction > 0
    return state


def distortion(state):
    return (1 + state[2]) / (1 + state[0]) - 1


# --- Spontaneous distortion
S1, S3 = Q12 * P_s**2, Q11 * P_s**2
linear = Q_diff * P_s**2
ratio = linear / (1 + S1)
up, down = equilibrium(), equilibrium(direction=-1)
assert abs(up[3] - P_s) < 1e-10
assert np.allclose(up[:3], [S1, S1, S3], rtol=0, atol=1e-11)
assert abs(distortion(up) - ratio) < 1e-10
assert abs((q11 - q12) * P_s**2 / (c11 - c12) - (up[2] - up[0])) < 1e-10
assert np.allclose(up[:3], down[:3], rtol=0, atol=1e-11)
assert 0.009 < distortion(up) < 0.011        # about one percent
assert abs(linear / distortion(up) - 1) < 0.01

# --- Piezoelectric coefficient from field differences
d33 = 2 * Q11 * P_s * eps_chi                # m/V
h_E = 1e-5                                   # GV/m
slope_up = (equilibrium(h_E)[2] - equilibrium(-h_E)[2]) / (2 * h_E * 1e9)
slope_down = (equilibrium(h_E, direction=-1)[2]
              - equilibrium(-h_E, direction=-1)[2]) / (2 * h_E * 1e9)
assert abs(slope_up / d33 - 1) < 1e-4
assert abs(slope_down / d33 + 1) < 1e-4

# --- Response to uniaxial stress along z
stress_elastic = 1 / (c11 - c12)             # per GPa
stress_polar = 2 * Q_diff * P_s * d33 * 1e9  # per GPa
h_s = 1e-4
plus, minus = equilibrium(stress=h_s), equilibrium(stress=-h_s)
slope_s = ((plus[2] - plus[0]) - (minus[2] - minus[0])) / (2 * h_s)
assert abs(slope_s / (stress_elastic + stress_polar) - 1) < 1e-4

# --- Film held laterally at the parent edge, same polarization
clamped = (Q11 + 2 * c12 * Q12 / c11) * P_s**2
search = minimize_scalar(lambda x: energy_f(0, 0, x, P_s, 0, 0),
                         bracket=(-0.02, 0.03), tol=1e-10)
assert abs(search.x - clamped) < 1e-7

# --- Neglected effects for the example
finite = np.sqrt((1 + 2 * S3) / (1 + 2 * S1)) - 1
field_model = field_kV_cm * 1e5 / 1e9
in_field = equilibrium(field=field_model)
in_stress = equilibrium(stress=stress_MPa / 1000)
hot = Q_diff * P_hot**2
c_nm, a_nm = a0_nm * (1 + up[2]), a0_nm * (1 + up[0])

print(f"Given polarization P: {P_s:.2f} C/m^2 = {P_s*100:.0f} uC/cm^2")
print(f"Given Q11 - Q12: {Q_diff:.3f} m^4/C^2")
print(f"P squared: {P_s**2:.4f} C^2/m^4")
print(f"First-order c/a - 1: {linear:.6f} = {100*linear:.2f} percent")
print(f"Rough Q11: {Q11:.3f} m^4/C^2")
print(f"Q12 from the difference: {Q12:.3f} m^4/C^2")
print(f"Rough c11: {c11:.0f} GPa")
print(f"Rough c12: {c12:.0f} GPa")
print(f"Coupling q11: {q11:.2f} GPa m^4/C^2")
print(f"Coupling q12: {q12:.2f} GPa m^4/C^2")
print(f"Strain e3 along P: {up[2]:.6f} (dimensionless)")
print(f"Strain e1 = e2 across P: {up[0]:.6f} (dimensionless)")
print(f"c/a - 1 from edge ratio: {distortion(up):.6f} (dimensionless)")
print(f"Rough parent edge a0: {a0_nm:.3f} nm")
print(f"Long edge c: {c_nm:.5f} nm")
print(f"Short edge a: {a_nm:.5f} nm")
print(f"Edge difference c - a: {c_nm-a_nm:.5f} nm")
print(f"90-degree switching strain a/c - 1: {100*(a_nm/c_nm-1):.2f} percent")
print(f"Distortion change if P is 5 percent larger: "
      f"{100*((Q_diff*(1.05*P_s)**2)/linear-1):.2f} percent of its value")
print(f"Rough susceptibility chi: {chi:.0f} (dimensionless)")
print(f"Piezoelectric d33: {d33*1e12:.1f} pm/V")
print("Neglected effects:")
print(f"c/a - 1 with finite-strain Q: {finite:.6f} (dimensionless)")
print(f"Applied field along P: {field_kV_cm:.0f} kV/cm")
print(f"Change of e3 in field, full model: {in_field[2]-up[2]:.3e}")
print(f"Change of e3 in field, d33 E: {d33*field_kV_cm*1e5:.3e}")
print(f"Change of c/a in field: {distortion(in_field)-distortion(up):.3e}")
print(f"Uniaxial stress along P: {stress_MPa:.0f} MPa")
print(f"Elastic part of change in e3 - e1: "
      f"{stress_elastic*stress_MPa/1000:.3e}")
print(f"Polarization part of change in e3 - e1: "
      f"{stress_polar*stress_MPa/1000:.3e}")
print(f"Change of c/a under stress, full model: "
      f"{distortion(in_stress)-distortion(up):.3e}")
print(f"Rough P near hot end of tetragonal phase: {P_hot:.2f} C/m^2")
print(f"First-order c/a - 1 there: {100*hot:.2f} percent")
print(f"Hot distortion / room-temperature distortion: {hot/linear:.2f}")
print(f"Clamped film c/a - 1, same P: {100*clamped:.2f} percent")
print(f"Clamped distortion / free distortion: {clamped/linear:.2f}")
print("PASS")
```

It prints:

```
Given polarization P: 0.26 C/m^2 = 26 uC/cm^2
Given Q11 - Q12: 0.153 m^4/C^2
P squared: 0.0676 C^2/m^4
First-order c/a - 1: 0.010343 = 1.03 percent
Rough Q11: 0.110 m^4/C^2
Q12 from the difference: -0.043 m^4/C^2
Rough c11: 180 GPa
Rough c12: 90 GPa
Coupling q11: 12.06 GPa m^4/C^2
Coupling q12: -1.71 GPa m^4/C^2
Strain e3 along P: 0.007436 (dimensionless)
Strain e1 = e2 across P: -0.002907 (dimensionless)
c/a - 1 from edge ratio: 0.010373 (dimensionless)
Rough parent edge a0: 0.400 nm
Long edge c: 0.40297 nm
Short edge a: 0.39884 nm
Edge difference c - a: 0.00414 nm
90-degree switching strain a/c - 1: -1.03 percent
Distortion change if P is 5 percent larger: 10.25 percent of its value
Rough susceptibility chi: 170 (dimensionless)
Piezoelectric d33: 86.1 pm/V
Neglected effects:
c/a - 1 with finite-strain Q: 0.010350 (dimensionless)
Applied field along P: 10 kV/cm
Change of e3 in field, full model: 8.561e-05
Change of e3 in field, d33 E: 8.610e-05
Change of c/a in field: 1.198e-04
Uniaxial stress along P: -10 MPa
Elastic part of change in e3 - e1: -1.111e-04
Polarization part of change in e3 - e1: -6.850e-05
Change of c/a under stress, full model: -1.806e-04
Rough P near hot end of tetragonal phase: 0.18 C/m^2
First-order c/a - 1 there: 0.50 percent
Hot distortion / room-temperature distortion: 0.48
Clamped film c/a - 1, same P: 0.45 percent
Clamped distortion / free distortion: 0.44
PASS
```
